Dear colleague,

In the Thomas--Fermi model of the neutral atom, electrons of orbital angular momentum $l$ first appear at the atomic number
\begin{equation}
Z(l)=\frac{(2l+1)^3}{6\pi M^{3/2}},\qquad M=\max_{x>0}\,x\chi(x),
\label{result}
\end{equation}
where $\chi(x)$ is the universal screening function defined below. I derive this from stated premises, compute $M$, and apply the result to bismuth, for which you want to know the largest $l$ and whether $g$ electrons ($l=4$) occur.

\subsection*{Premises and conventions}

I use SI units. The electron has charge $-e$ and mass $m$, and the Bohr radius is $a_0=4\pi\varepsilon_0\hbar^2/(me^2)$. The premises are these.

(i) The atom is neutral and spherical, with a point nucleus of charge $Ze$ that is fixed at the origin.

(ii) Electrons are nonrelativistic and move in the common electrostatic potential $\Phi(r)$. Exchange and correlation are left out. The potential energy of an electron is $V(r)=-e\Phi(r)$, with $V\to0$ at infinity.

(iii) At each radius the electrons form a Fermi gas at zero temperature. All momentum states up to $p_F(r)$ are filled, with two spin states each.

(iv) An angular momentum $l$ is said to appear at the smallest $Z$ above which the occupied phase space contains the semiclassical angular momentum $\hbar(l+\tfrac12)$. The shift by $\tfrac12$ is derived below from the radial Schr\"odinger equation.

\subsection*{The screening function}

Counting the filled states in a sphere of radius $p_F$ in momentum space gives the density
\begin{equation}
n=2\,\frac{4\pi p_F^3/3}{(2\pi\hbar)^3}=\frac{p_F^3}{3\pi^2\hbar^3}.
\label{density}
\end{equation}
In equilibrium the highest filled energy $\mu=p_F^2/(2m)+V$ is the same at all radii where there are electrons. At the outer edge of the electron cloud, whether at a finite radius or at infinity, $p_F$ vanishes, so $\mu$ equals $V$ there. By Gauss's law a neutral atom has no field outside this edge, so $V=0$ at the edge. Hence $\mu=0$ and
\begin{equation}
p_F^2(r)=-2mV(r)=2me\Phi(r).
\label{pf}
\end{equation}

Write the potential as that of the bare nucleus times a screening factor,
\begin{equation}
e\Phi(r)=\frac{Ze^2}{4\pi\varepsilon_0 r}\,\chi .
\label{phi}
\end{equation}
Near the nucleus the bare potential is recovered, so $\chi=1$ at $r=0$. Poisson's equation for $r>0$, with charge density $-en$, reads $r^{-1}\,d^2(r\Phi)/dr^2=en/\varepsilon_0$. With \eqref{phi} it becomes
\begin{equation}
\frac{d^2\chi}{dr^2}=\frac{4\pi r n}{Z}.
\label{poisson}
\end{equation}
Equations \eqref{pf} and \eqref{phi} give $p_F^2=2\hbar^2Z\chi/(a_0r)$. Inserting this into \eqref{density} and then into \eqref{poisson},
\begin{equation}
\frac{d^2\chi}{dr^2}=\frac{4}{3\pi Z}\left(\frac{2Z}{a_0}\right)^{3/2}\frac{\chi^{3/2}}{\sqrt r}.
\end{equation}
Now set $r=Lx$. The right side acquires a factor $L^{3/2}$, and the whole prefactor becomes unity if
\begin{equation}
L=\frac{\beta a_0}{Z^{1/3}},\qquad \beta=\frac12\left(\frac{3\pi}{4}\right)^{2/3}.
\label{scale}
\end{equation}
The result is the Thomas--Fermi equation,
\begin{equation}
\chi''=\frac{\chi^{3/2}}{\sqrt x},\qquad \chi(0)=1,\qquad \chi(\infty)=0,
\label{tf}
\end{equation}
where primes denote derivatives with respect to $x$. Neither $Z$ nor any constant of nature is left in it, so one function $\chi(x)$ serves all neutral atoms of the model.

\subsection*{Which angular momenta fit}

Take an electron of energy $E$ in the potential $V$ and write its radial wave function as $P(r)/r$. Then
\begin{equation}
\frac{d^2P}{dr^2}+\left[k^2(r)-\frac{l(l+1)}{r^2}\right]P=0,\qquad k^2=\frac{2m(E-V)}{\hbar^2}.
\label{radial}
\end{equation}
The radius runs over a half line. To obtain a coordinate on the full line, set $r=a_0e^{y}$ and $P=e^{y/2}w(y)$. Differentiating twice gives
\begin{equation}
r^2\frac{d^2P}{dr^2}=e^{y/2}\left(\frac{d^2w}{dy^2}-\frac{w}{4}\right).
\end{equation}
Since $l(l+1)+\tfrac14=(l+\tfrac12)^2$, equation \eqref{radial} turns into
\begin{equation}
\frac{d^2w}{dy^2}=\left[(l+\tfrac12)^2-r^2k^2\right]w .
\label{langer}
\end{equation}
This step involves no approximation. In the semiclassical reading of \eqref{langer}, motion is allowed where the bracket is negative, and the quantity that competes with $r^2k^2$ is $(l+\tfrac12)^2$. The semiclassical angular momentum is therefore $\hbar(l+\tfrac12)$.

Compare this with the Fermi gas. An electron at radius $r$ with momentum $p\le p_F(r)$ has angular momentum $|\mathbf r\times\mathbf p|\le rp_F(r)$, and equality is reached by tangential motion at the Fermi momentum. The occupied phase space thus contains $\hbar(l+\tfrac12)$ if and only if
\begin{equation}
(l+\tfrac12)^2\le K,\qquad K=\max_r\frac{r^2p_F^2(r)}{\hbar^2}.
\label{criterion}
\end{equation}

The criterion also has a strict quantum consequence on its negative side. Suppose $K<(l+\tfrac12)^2$, and suppose that a bound state with $E<0$ and this $l$ existed. Multiply \eqref{langer} by the real function $w$ and integrate over all $y$. Near the nucleus $P\propto r^{l+1}$, so $w\propto r^{l+1/2}$ vanishes there together with $dw/dy$. At large $r$ both decay, because $E<0$ and $V\to0$. The boundary terms of the integration by parts therefore drop out, and
\begin{equation}
\int_{-\infty}^{\infty}\left\{\left(\frac{dw}{dy}\right)^2+\left[(l+\tfrac12)^2-r^2k^2\right]w^2\right\}dy=0 .
\label{nobound}
\end{equation}
For $E<0$ one has $k^2<-2mV/\hbar^2=p_F^2/\hbar^2$, hence $r^2k^2\le K<(l+\tfrac12)^2$. The integrand is then positive wherever $w\ne0$, and the integral cannot vanish. So if $l$ violates \eqref{criterion}, the Thomas--Fermi potential has no bound state at all with that $l$.

\subsection*{How the maximum scales with $Z$}

From $p_F^2=2\hbar^2Z\chi/(a_0r)$ and \eqref{scale},
\begin{equation}
\frac{r^2p_F^2}{\hbar^2}=\frac{2Zr\chi}{a_0}=2\beta Z^{2/3}\,x\chi(x),
\qquad K=2\beta Z^{2/3}M .
\label{K}
\end{equation}
One factor $Z$ comes from the nuclear charge, and a factor $Z^{-1/3}$ from the shrinking length scale. Because $K$ grows with $Z$, the criterion \eqref{criterion} is first met at equality, $2\beta Z^{2/3}M=(l+\tfrac12)^2$. Raise this to the power $\tfrac32$ and use $(2\beta)^{3/2}=3\pi/4$:
\begin{equation}
\frac{3\pi}{4}\,M^{3/2}Z(l)=\frac{(2l+1)^3}{8}.
\end{equation}
Solving for $Z(l)$ gives \eqref{result}. What remains is the pure number $M$.

\subsection*{The maximum of $x\chi$ is unique}

Let $\tau=\ln x$ and introduce
\begin{equation}
v=-\frac{x\chi'}{\chi},\qquad q=x^{3/2}\chi^{1/2}.
\end{equation}
Differentiation and \eqref{tf} give
\begin{equation}
\frac{dv}{d\tau}=v+v^2-q,\qquad \frac{dq}{d\tau}=\frac{q(3-v)}{2}.
\label{plane}
\end{equation}
The derivative of $x\chi$ is $\chi+x\chi'=\chi(1-v)$, so a maximum requires $v=1$.

At $x\to0$ both $v$ and $q$ vanish, since $\chi''$ is integrable there and $\chi'(0)$ is finite. For $x>0$ the function $\chi$ is convex and tends to zero, so $\chi'<0$ and $v>0$. At large $x$, Sommerfeld's asymptotic law for the solution of \eqref{tf} states that $x^3\chi\to12^2$ and $v\to3$, hence $q\to12$.

First, $v$ stays below 3. Suppose it reached 3 at some finite $\tau$ for the first time. There $dv/d\tau=12-q\ge0$. The point $v=3$, $q=12$ is a rest point of \eqref{plane} and is not reached at finite $\tau$, so $q<12$ and $v$ passes above 3. From then on $q$ decreases while $v+v^2>12$, so $v$ keeps growing and cannot return to 3. This contradicts $v\to3$.

Second, $v$ increases throughout. At a point with $dv/d\tau=0$, equation \eqref{plane} gives $d^2v/d\tau^2=-q(3-v)/2<0$. Every stationary point would thus be a maximum. After such a maximum $v$ could not turn upward again, since that would need a minimum, and $v$ could not tend to 3. Hence there is no stationary point. The function $v$ rises from 0 to 3 and passes the value 1 once, so $x\chi$ has a single maximum.

\subsection*{Reduction to a first-order equation}

Near $x=0$ one has $v\propto x$ and $q\propto x^{3/2}$. Variables that stay regular there are Majorana's $t$ and $u$, defined by
\begin{equation}
q=12t^3,\qquad v=3t^2u .
\end{equation}
Equations \eqref{plane} become
\begin{equation}
\frac{dt}{d\tau}=\frac{t(1-t^2u)}{2},\qquad \frac{du}{d\tau}=4t(tu^2-1).
\label{tu}
\end{equation}
Because $v<3$, the factor $1-t^2u$ is positive, and $t$ rises steadily from 0 at the nucleus to 1 at infinity. So $u$ is a function of $t$, with
\begin{equation}
\frac{du}{dt}=\frac{8(tu^2-1)}{1-t^2u},\qquad u(1)=1 .
\label{majorana}
\end{equation}

The right side is of the form $0/0$ at $t=1$, so the slope there needs care. Put $s=1-t$ and $u=1+a_1s+\dots$. To first order, $1-t^2u=(2-a_1)s$ and $tu^2-1=(2a_1-1)s$. With $du/dt=-a_1$ this gives
\begin{equation}
a_1^2-18a_1+8=0 .
\end{equation}
Near the end point \eqref{tu} yields $ds/d\tau=-(1-a_1/2)s$. The solution must approach $s=0$ as $\tau\to\infty$, which demands $a_1<2$ and selects the smaller root, $a_1=0.4560$. The linearised system has eigenvalues of opposite sign, because its determinant is $-6$. The end point is a saddle, and by the stable manifold theorem for analytic equations the incoming curve is analytic. It therefore has a power series $u=1+\sum_{j\ge1}a_js^j$ near $s=0$.

To find the coefficients, write \eqref{majorana} as
\begin{equation}
(1-t^2u)\frac{du}{ds}+8(tu^2-1)=0,\qquad t=1-s .
\label{series}
\end{equation}
Let $R_j$ be the coefficient of $s^j$ on the left side when $u$ is cut after $s^{j-1}$. Adding the term $a_js^j$ changes this coefficient by three contributions: $j(2-a_1)a_j$ from $du/ds$, $-a_1a_j$ from $t^2u$, and $16a_j$ from $u^2$. Therefore
\begin{equation}
a_j=-\frac{R_j}{16-a_1+j(2-a_1)},\qquad j\ge2 .
\label{recursion}
\end{equation}
The denominator is positive since $a_1<2$, so each coefficient follows from the earlier ones.

\subsection*{The value of $M$}

Let a star mark the maximum of $x\chi$. The condition $v=1$ reads
\begin{equation}
t_*^2\,u(t_*)=\tfrac13 .
\label{star}
\end{equation}
The value of $\chi$ there follows from $d\ln\chi/d\tau=-v$. Dividing by $dt/d\tau$ and starting from $\chi=1$ at $t=0$,
\begin{equation}
\chi_*=\exp\left(-6\int_0^{t_*}\frac{tu}{1-t^2u}\,dt\right).
\label{chistar}
\end{equation}
Finally $(x\chi)^3=(x^3\chi)\chi^2=q^2\chi^2$, so
\begin{equation}
M=(q_*\chi_*)^{2/3}=\left(12\,t_*^3\chi_*\right)^{2/3},\qquad x_*=\frac{M}{\chi_*}.
\label{M}
\end{equation}

I evaluate these formulas with the series cut after $s^{20}$. They give $t_*=0.496$, $\chi_*=0.231$, and
\begin{equation}
M=0.486,\qquad x_*=2.10.
\end{equation}
Cutting the series after $s^{16}$ instead changes $M$ by less than one part in two thousand.

A second check uses the electron count. By \eqref{poisson} the fraction of all electrons inside $x_*$ is
\begin{equation}
\int_0^{x_*}x\chi''\,dx=\bigl[x\chi'-\chi\bigr]_0^{x_*}=1-2\chi_* ,
\label{count}
\end{equation}
because $x_*\chi'(x_*)=-\chi_*$. The left side can be computed separately: with $x\chi''\,dx=q\chi\,d\tau$ it equals
\begin{equation}
\int_0^{t_*}\frac{24\,t^2\chi}{1-t^2u}\,dt ,
\end{equation}
where $\chi$ at each $t$ comes from \eqref{chistar} with that upper limit. The quadrature gives $0.538$ and the right side of \eqref{count} gives $0.538$. They agree to within one part in a thousand.

With this $M$, equation \eqref{result} takes the numerical form
\begin{equation}
Z(l)=0.156\,(2l+1)^3 ,
\end{equation}
and the thresholds are
\begin{equation}
Z(1)=4.22,\qquad Z(2)=19.5,\qquad Z(3)=53.6
\end{equation}
for $p$, $d$ and $f$ electrons. The formula treats $Z$ as continuous. An atom of integer nuclear charge satisfies the criterion for $l$ when its $Z$ is at least $Z(l)$.

\subsection*{Bismuth}

For your case $Z=83$, and \eqref{K} gives
\begin{equation}
K=2\beta Z^{2/3}M=16.4,\qquad \sqrt K=4.05 .
\end{equation}
The maximum lies at the radius $r_*=\beta a_0x_*Z^{-1/3}=0.0226$ nm. The two neighbouring values of $l$ compare with $K$ as follows:
\begin{equation}
l=3:\quad (l+\tfrac12)^2=12.25<K,\qquad\qquad
l=4:\quad (l+\tfrac12)^2=20.25>K .
\end{equation}
The largest $l$ allowed by the criterion is therefore 3, and the occupied phase space of the model atom contains $f$ electrons.

For $g$ electrons the ratio of the centrifugal energy $\hbar^2(l+\tfrac12)^2/(2mr^2)$ to the attraction $|V(r)|$ is $(l+\tfrac12)^2\hbar^2/(r^2p_F^2)$. Its smallest value over all radii is $(81/4)/K=1.24$, reached at $r_*$. The centrifugal term thus exceeds the attraction everywhere, and by \eqref{nobound} the Thomas--Fermi potential of neutral bismuth has no bound $g$ state. Within the premises (i)--(iii), bismuth has no $g$ electrons.